# Voltage harmonics of a Schottky varactor driven by sinusoidal current: a numerical check

```python
# Result under test: a uniformly doped, always depleted Schottky layer whose
# charge per area is Q = Q0 + Q1 sin(theta), theta = omega t, has band bending
#   phi = V0 + V1 sin(theta) - V2 cos(2 theta),
#   V0 = (Q0^2 + Q1^2/2)/(2 q N eps), V1 = Q0 Q1/(q N eps), V2 = Q1^2/(4 q N eps).
# N: donor density, eps: permittivity, w = Q/(q N): depletion width,
# L: epilayer thickness. Field and current are positive toward the metal.
# SI units inside; engineering units in the printout.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad, trapezoid
from scipy.optimize import brentq

q, kB, h, hbar = sc.e, sc.k, sc.h, sc.hbar
# Rough typical GaAs parameters and chosen operating point
T, eps_r, mass_ratio, mobility = 300.0, 12.9, 0.067, 0.45
barrier, N, L, freq = 0.90, 1e23, 300e-9, 100e9
w0, w1 = 200e-9, 80e-9
v_sat = 2e5                          # m/s, rough velocity scale
eps, mass = eps_r * sc.epsilon_0, mass_ratio * sc.m_e
Vt, omega = kB * T / q, 2 * np.pi * freq
Q0, Q1 = q * N * w0, q * N * w1
J1 = omega * Q1
theta = 2 * np.pi * np.arange(256) / 256


def harmonics(signal):
    """Complex amplitudes c[n] in signal = c[0] + sum Re(c[n] exp(i n theta))."""
    c = 2 * np.fft.rfft(signal) / len(signal)
    c[0] /= 2
    return c


def higher(c):
    return np.max(np.abs(c[3:13]))


# Voltage from the definition: integrate the field for any fixed-charge profile
edges = np.linspace(0, L, 6001)
middles = (edges[1:] + edges[:-1]) / 2


def voltage_from_field(charge, density):
    enclosed = np.concatenate(([0], np.cumsum(q * density * np.diff(edges))))
    field = np.maximum(charge[:, None] - enclosed[None, :], 0) / eps
    return trapezoid(field, edges, axis=1)


uniform = np.full(len(middles), N)
worst = 0.0
for mean_w, amp_w in [(w0, w1), (150e-9, 30e-9), (150e-9, 140e-9)]:
    a, b = q * N * mean_w, q * N * amp_w
    c = harmonics(voltage_from_field(a + b * np.sin(theta), uniform))
    predicted = np.array([(a * a + b * b / 2) / (2 * q * N * eps),
                          -1j * a * b / (q * N * eps),
                          -b * b / (4 * q * N * eps)])
    worst = max(worst, np.max(np.abs(c[:3] - predicted)), higher(c))
assert worst < 1e-6                  # grid error is of order q N dx^2/eps
V0 = (Q0**2 + Q1**2 / 2) / (2 * q * N * eps)
V1 = Q0 * Q1 / (q * N * eps)
V2 = Q1**2 / (4 * q * N * eps)
charge = Q0 + Q1 * np.sin(theta)

# Fundamental equals that of the capacitance at mean width; dc rise equals V2
c_uniform = harmonics(voltage_from_field(charge, uniform))
capacitance = eps / w0
assert abs(abs(c_uniform[1]) - J1 / (omega * capacitance)) < 1e-6
phi_rest = voltage_from_field(np.array([Q0]), uniform)[0]
assert abs(c_uniform[0].real - phi_rest - V2) < 1e-6
w_undriven = brentq(lambda w: voltage_from_field(
    np.array([q * N * w]), uniform)[0] - V0, 100e-9, 290e-9)
assert abs(w_undriven**2 - w1**2 / 2 - w0**2) < 1e-5 * w0**2

# Poisson equation with Boltzmann electrons: u'' = 1 - exp(-u), lengths in
# Debye lengths, integrated with the slope p = u' as independent variable
debye = np.sqrt(eps * Vt / (q * N))


def voltage_with_electron_tail(charge_values):
    p, back = np.unique(charge_values / (q * N * debye), return_inverse=True)
    p_start = 1e-3
    sol = solve_ivp(lambda s, u: s / (-np.expm1(-u)), (p_start, p[-1]),
                    [p_start * (1 + p_start / 6)], t_eval=p, method="DOP853",
                    rtol=1e-11, atol=1e-12, max_step=0.1)
    assert sol.success
    return Vt * sol.y[0][back]


phi_tail = voltage_with_electron_tail(charge)
first_integral = 2 * q * N * eps * (phi_tail + Vt * np.expm1(-phi_tail / Vt))
assert np.max(np.abs(first_integral / charge**2 - 1)) < 1e-6
c_tail = harmonics(phi_tail)
assert abs(c_tail[0].real - V0 - Vt) < 1e-6
assert abs(c_tail[1] + 1j * V1) < 1e-6 and abs(c_tail[2] + V2) < 1e-6
assert higher(c_tail) < 1e-6
w1_deep = 190e-9                     # near collapse: assumes L > 390 nm and no
                                     # conduction; a 0.9 eV barrier would conduct
c_deep = harmonics(voltage_with_electron_tail(
    q * N * (w0 + w1_deep * np.sin(theta))))
assert abs(c_deep[3]) > 3e-4

# Undepleted layer: inertia, scattering and dielectric relaxation in time.
# Scaled unknowns: width/w1, velocity/v1, neutral field/F1.
v1 = omega * w1
F1 = v1 / mobility
a_scat = omega * mass * mobility / q
a_diel = omega * eps / (q * N * mobility)
sol = solve_ivp(lambda t, y: [y[1], (y[2] - y[1]) / a_scat,
                              (np.cos(t) - y[1]) / a_diel],
                (0, 8 * np.pi), [w0 / w1, 0, 0], t_eval=6 * np.pi + theta,
                method="DOP853", rtol=1e-10, atol=1e-11)
assert sol.success
width_t, field_t = w1 * sol.y[0], F1 * sol.y[2]
c_layer = harmonics(field_t * L + q * N * width_t**2 / (2 * eps))
F_ph = J1 / (1j * omega * eps + q * N * mobility / (1 + 1j * a_scat))
w_ph = mobility * F_ph / (1 + 1j * a_scat) / (1j * omega)
assert abs(c_layer[1] - (L * F_ph + q * N * w0 * w_ph / eps)) < 1e-5
assert abs(c_layer[2] - q * N * w_ph**2 / (4 * eps)) < 1e-5
assert higher(c_layer) < 1e-5
# Saturating velocity v = mu F/sqrt(1+(mu F/v_sat)^2), quasi-static estimate
v_t = v1 * np.cos(theta)
F_sat = v_t / (mobility * np.sqrt(1 - (v_t / v_sat)**2))
c_sat = harmonics((L - w0 - w1 * np.sin(theta)) * F_sat)

# Extra fixed charge next to the metal up to a plane, sharp depletion edge.
# Not a model of emptied midgap traps: at these depths they refill by capture
trap_fraction, plane_in, plane_mid = 0.02, 100e-9, 200e-9
c_in = harmonics(voltage_from_field(
    charge, N * (1 + trap_fraction * (middles < plane_in))))
c_mid = harmonics(voltage_from_field(
    charge, N * (1 + trap_fraction * (middles < plane_mid))))
mean_width = w0 - trap_fraction * plane_in
assert abs(c_in[2] + V2) < 1e-6 and higher(c_in) < 1e-6
assert abs(c_in[1] + 1j * Q1 * mean_width / eps) < 1e-6
assert abs(c_mid[3]) > 3e-4
grade = 0.10
c_grade = harmonics(voltage_from_field(charge, N * (1 + grade * middles / L)))
assert abs(c_grade[3]) > 5e-4

# Converse drive: sinusoidal voltage with the same dc and fundamental
c_charge = harmonics(np.sqrt(2 * q * N * eps * (V0 + V1 * np.sin(theta))))
I2_ratio = 2 * abs(c_charge[2] / c_charge[1])
I3_ratio = 3 * abs(c_charge[3] / c_charge[1])
assert I3_ratio > 0.01

# Bias, field and breakdown (rough equal ionisation rates of both carriers)
Nc = 2 * (2 * np.pi * mass * kB * T / h**2)**1.5
V_bi = barrier - Vt * np.log(Nc / N)
w_min, w_max = w0 - w1, w0 + w1
phi_min, phi_max = [q * N * w**2 / (2 * eps) for w in (w_min, w_max)]
VR_dc, VR_min, VR_max = [p + Vt - V_bi for p in (V0, phi_min, phi_max)]
assert VR_min > 0 and w_max < L
F_max = q * N * w_max / eps


def ionisation_integral(w):
    def rate(x):
        field = q * N * (w - x) / eps
        return 3e7 * np.exp(-(6.9e7 / field)**1.6) if field > 1e6 else 0.0
    return quad(rate, 0, w, limit=200)[0]


ion_peak = ionisation_integral(w_max)
w_break = brentq(lambda w: ionisation_integral(w) - 1, w_max, 1000e-9)
F_break = q * N * w_break / eps
phi_break = q * N * w_break**2 / (2 * eps)
assert ion_peak < 1

# Leakage at peak reverse voltage: WKB tunnelling plus thermionic emission
dx = 0.1e-9
x = (np.arange(int(round(w_max / dx))) + 0.5) * dx
U = (barrier - F_max * x + q * N * x**2 / (2 * eps)
     - q / (16 * np.pi * eps * x))
top = U.max()
richardson = 4 * np.pi * q * mass * kB**2 / h**3
E_low, E_high = np.linspace(-0.5, top, 700), np.linspace(top, top + 0.6, 2000)
action = 2 * dx * np.sum(np.sqrt(2 * mass * q * np.maximum(
    U[None, :] - E_low[:, None], 0)), axis=1) / hbar
supply_low = np.logaddexp(0, -E_low / Vt)
supply_high = np.logaddexp(0, -E_high / Vt)
J_tunnel = richardson * T**2 / Vt * trapezoid(
    supply_low * np.exp(-np.logaddexp(0, action)), E_low)
J_over = richardson * T**2 / Vt * trapezoid(supply_high, E_high)
assert abs(J_over / (richardson * T**2 * np.exp(-top / Vt)) - 1) < 0.01
J_leak = J_tunnel + J_over
assert J_leak / (1 - ion_peak) < 1e-6 * J1

# Thermal emission from a rough midgap trap: depth 0.8 eV, section 1e-13 cm2
trap_depth, trap_section = 0.8, 1e-17
emission = (trap_section * np.sqrt(3 * kB * T / mass) * Nc
            * np.exp(-trap_depth / Vt))
assert emission / freq < 1e-6

print(f"T = {T:.0f} K, eps_r = {eps_r}, m*/m_e = {mass_ratio}, barrier = {barrier:.2f} eV")
print(f"N = {N*1e-6:.1e} cm^-3, L = {L*1e9:.0f} nm, mobility = {mobility*1e4:.0f} cm2/Vs")
print(f"frequency = {freq*1e-9:.0f} GHz, thermal voltage = {Vt*1e3:.2f} mV")
print(f"mean width w0 = {w0*1e9:.0f} nm, amplitude w1 = {w1*1e9:.0f} nm")
print(f"width range = {w_min*1e9:.0f} to {w_max*1e9:.0f} nm")
print(f"Q0 = {Q0*100:.4f} uC/cm2, Q1 = {Q1*100:.4f} uC/cm2")
print(f"current amplitude J1 = {J1*1e-7:.2f} kA/cm2")
print(f"capacitance at w0 = {capacitance*1e3:.4f} fF/um2")
print(f"band bending dc V0 = {V0:.4f} V; without drive at same Q0 = {phi_rest:.4f} V")
print(f"fundamental V1 = {V1:.4f} V, second harmonic V2 = {V2:.4f} V")
print(f"V2/V1 = {V2/V1:.4f}")
print(f"undriven width at the same dc bias = {w_undriven*1e9:.2f} nm")
print(f"largest error of formulas against field integration = {worst:.1e} V")
print(f"Boltzmann statistics: built-in voltage = {V_bi:.4f} V, dc reverse voltage = {VR_dc:.4f} V")
print(f"depletion band bending: min {phi_min:.4f} V, max {phi_max:.4f} V")
print(f"reverse voltage: min {VR_min:.4f} V, max {VR_max:.4f} V")
print(f"electron tail: dc shift = {(c_tail[0].real-V0)*1e3:.2f} mV")
print(f"electron tail: harmonics 3-12, numerical residue = {higher(c_tail):.1e} V")
print(f"near collapse, w1 = {w1_deep*1e9:.0f} nm, thicker layer and no forward conduction assumed: third harmonic = {abs(c_deep[3])*1e3:.3f} mV")
print(f"omega*scattering time = {a_scat:.4f}, omega*dielectric time = {a_diel:.5f}")
print(f"with undepleted layer: |V1| = {abs(c_layer[1]):.4f} V, |V2| = {abs(c_layer[2]):.4f} V")
print(f"with undepleted layer: in-phase part of V1 = {c_layer[1].real*1e3:.2f} mV")
print(f"with undepleted layer: harmonics 3-12, residue = {higher(c_layer):.1e} V")
print(f"peak edge velocity = {v1*100:.2e} cm/s, ohmic field = {F1*1e-5:.3f} kV/cm")
print(f"velocity scale = {v_sat*100:.1e} cm/s: third harmonic = {abs(c_sat[3])*1e3:.3f} mV")
print(f"extra fixed charge fraction = {trap_fraction:.2f}, planes at {plane_in*1e9:.0f} and {plane_mid*1e9:.0f} nm")
print(f"charge plane inside w_min: V1 = {abs(c_in[1]):.4f} V, V2 = {abs(c_in[2]):.4f} V")
print(f"charge plane inside w_min, sharp edge: harmonics 3-12, residue = {higher(c_in):.1e} V")
print(f"charge plane in mid-sweep, sharp edge: third harmonic = {abs(c_mid[3])*1e3:.3f} mV")
print(f"trap depth {trap_depth} eV, section {trap_section*1e4:.0e} cm2: emission = {emission:.2e} /s")
print(f"trap emission probability per period = {emission/freq:.1e}")
print(f"doping rise of {grade*100:.0f} % across L: third harmonic = {abs(c_grade[3])*1e3:.3f} mV")
print(f"voltage drive: current harmonics I2/I1 = {I2_ratio:.4f}, I3/I1 = {I3_ratio:.4f}")
print(f"peak field = {F_max*1e-8:.3f} MV/cm, ionisation integral = {ion_peak:.3f}")
print(f"estimated breakdown in a thicker epilayer (depletion wider than L): field {F_break*1e-8:.3f} MV/cm, band bending {phi_break:.2f} V")
print(f"image-force lowering at peak field = {(barrier-top)*1e3:.1f} meV")
print(f"peak leakage, order of magnitude (parabolic band assumed in the gap): tunnelling {J_tunnel*1e-4:.1e}, over barrier {J_over*1e-4:.1e} A/cm2")
print(f"total leakage / J1, order of magnitude = {J_leak/J1:.1e}")
print(f"N/Nc = {N/Nc:.3f}, degeneracy dc shift of band bending about {Vt*N/Nc/2**2.5*1e3:.2f} mV")
print("PASS")
```

Output:

```
T = 300 K, eps_r = 12.9, m*/m_e = 0.067, barrier = 0.90 eV
N = 1.0e+17 cm^-3, L = 300 nm, mobility = 4500 cm2/Vs
frequency = 100 GHz, thermal voltage = 25.85 mV
mean width w0 = 200 nm, amplitude w1 = 80 nm
width range = 120 to 280 nm
Q0 = 0.3204 uC/cm2, Q1 = 0.1282 uC/cm2
current amplitude J1 = 80.53 kA/cm2
capacitance at w0 = 0.5711 fF/um2
band bending dc V0 = 3.0299 V; without drive at same Q0 = 2.8054 V
fundamental V1 = 2.2444 V, second harmonic V2 = 0.2244 V
V2/V1 = 0.1000
undriven width at the same dc bias = 207.85 nm
largest error of formulas against field integration = 3.0e-08 V
Boltzmann statistics: built-in voltage = 0.8620 V, dc reverse voltage = 2.1938 V
depletion band bending: min 1.0100 V, max 5.4987 V
reverse voltage: min 0.1738 V, max 4.6625 V
electron tail: dc shift = 25.85 mV
electron tail: harmonics 3-12, numerical residue = 4.0e-16 V
near collapse, w1 = 190 nm, thicker layer and no forward conduction assumed: third harmonic = 1.597 mV
omega*scattering time = 0.1077, omega*dielectric time = 0.00995
with undepleted layer: |V1| = 2.2433 V, |V2| = 0.2249 V
with undepleted layer: in-phase part of V1 = 11.19 mV
with undepleted layer: harmonics 3-12, residue = 8.4e-16 V
peak edge velocity = 5.03e+06 cm/s, ohmic field = 1.117 kV/cm
velocity scale = 2.0e+07 cm/s: third harmonic = 0.094 mV
extra fixed charge fraction = 0.02, planes at 100 and 200 nm
charge plane inside w_min: V1 = 2.2219 V, V2 = 0.2244 V
charge plane inside w_min, sharp edge: harmonics 3-12, residue = 2.0e-09 V
charge plane in mid-sweep, sharp edge: third harmonic = 0.742 mV
trap depth 0.8 eV, section 1e-13 cm2: emission = 7.14e-02 /s
trap emission probability per period = 7.1e-13
doping rise of 10 % across L: third harmonic = 0.827 mV
voltage drive: current harmonics I2/I1 = 0.2157, I3/I1 = 0.0707
peak field = 0.393 MV/cm, ionisation integral = 0.118
estimated breakdown in a thicker epilayer (depletion wider than L): field 0.610 MV/cm, band bending 13.28 V
image-force lowering at peak field = 66.2 meV
peak leakage, order of magnitude (parabolic band assumed in the gap): tunnelling 7.0e-07, over barrier 7.1e-09 A/cm2
total leakage / J1, order of magnitude = 8.7e-12
N/Nc = 0.230, degeneracy dc shift of band bending about 1.05 mV
PASS
```
